# Cubic Spacing Law for Void Closure in Diffusion Bonding: test program

```python
"""Closure of interfacial voids in diffusion bonding, boundary diffusion control.

Result under test: closure time = C * L**3 / (K * P) for scaled copies of a void array.
L: void spacing; P: applied pressure; K = Omega*delta*D_b/(k*T): boundary conductance
Omega: atomic volume; delta*D_b: boundary width times boundary diffusivity
f: open fraction of the interface (f0 at the start); eta: initial peak gap / L
C: number fixed by the scaled geometry. For long strip voids filled from their edges,
C = (1/12) * integral_0^f0 h(f) * (1 - 3 f + 1.5 f^2) df, with h the scaled gap.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import k as k_B, R as R_gas, zero_Celsius
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve

# Inputs: chosen process values and rough nickel-like material values
celsius = 1050.0
T = celsius + zero_Celsius
P = 40e6
L = 10e-6
f0 = 0.5
eta = 0.25
omega = 1.09e-29
boundary_D0, boundary_Q = 3.5e-15, 115e3
lattice_D0, lattice_Q = 1.9e-4, 284e3
gamma = 2.0
creep_rate = 1e-6
young = 140e9

delta_Db = boundary_D0 * np.exp(-boundary_Q / (R_gas * T))
D_lattice = lattice_D0 * np.exp(-lattice_Q / (R_gas * T))
K = omega * delta_Db / (k_B * T)

N = 60
BANDS = np.zeros((3, N))
BANDS[0, 1:] = -1.0
BANDS[0, 1] = -2.0
BANDS[1, :] = 2.0
BANDS[2, :-1] = -1.0


def ligament(spacing, half_width, pressure, surface_energy=0.0, gap=1.0):
    """Finite-difference pressure on half a ligament; returns speed and peak pressure."""
    step = half_width / N
    phi = solve_banded((1, 1), BANDS, np.full(N, step**2 / K))
    force_per_speed = step * (phi.sum() - 0.5 * phi[0])
    edge_pressure = -2 * surface_energy / gap
    load = pressure * spacing / 2 + surface_energy - edge_pressure * half_width
    speed = load / force_per_speed
    return speed, edge_pressure + speed * phi[0]


def parabola(X):
    return 1 - X**2


def cosine(X):
    return np.cos(np.pi * X / 2)


def fill_void(spacing, columns, pressure=P, surface_energy=0.0, profile=parabola):
    """Fill the gap column by column from its edge; returns time, approach, gaps."""
    a0 = f0 * spacing / 2
    dx = a0 / columns
    time, approach, gaps = 0.0, 0.0, []
    for j in range(columns):
        x = a0 - (j + 0.5) * dx
        w = spacing / 2 - a0 + j * dx
        gap = eta * spacing * profile(x / a0) - approach
        advance = gap * dx / (w + dx)
        mid_gap = gap - advance / 2
        speed, _ = ligament(spacing, w + dx / 2, pressure, surface_energy, mid_gap)
        time += advance / speed
        approach += advance
        gaps.append(mid_gap)
    return time, approach, np.array(gaps)


# Strip law for speed and peak pressure against the finite-difference solution
def strip_speed(spacing, f):
    return 12 * K * P / (spacing**2 * (1 - f)**3)


for f in (0.1, 0.5, 0.8):
    v_num, peak_num = ligament(L, (1 - f) * L / 2, P)
    assert abs(v_num / strip_speed(L, f) - 1) < 5e-4
    assert abs(peak_num / (1.5 * P / (1 - f)) - 1) < 5e-4

# Closed-form closure time against direct filling, for two gap profiles
C = eta * f0 * (2 / 3 - 3 * f0 / 4 + f0**2 / 5) / 12
t_close = C * L**3 / (K * P)
t_sim, approach_end, gaps = fill_void(L, 1600)
t_half_mesh = fill_void(L, 800)[0]
assert abs(t_sim / t_close - 1) < 2e-3
assert gaps.min() > 0
nu0 = 2 * eta * f0 / 3
assert abs(approach_end / (nu0 * L) - 1) < 2e-3
final_gap = (eta - nu0) * L
assert abs(gaps[-1] / final_gap - 1) < 5e-3

C_cos = quad(lambda f: eta * cosine(f / f0) * (1 - 3*f + 1.5*f**2), 0, f0)[0] / 12
t_cos = fill_void(L, 1600, profile=cosine)[0]
assert abs(t_cos / (C_cos * L**3 / (K * P)) - 1) < 2e-3

# Spacing exponents: pressure alone and capillarity alone
t_small = fill_void(L / 2, 900)[0]
t_large = fill_void(2 * L, 1300)[0]
exponent_pressure = np.log(t_large / t_small) / np.log(4)
assert abs(exponent_pressure - 3) < 3e-3
c_small = fill_void(L / 2, 900, 0.0, gamma)[0]
c_large = fill_void(2 * L, 1300, 0.0, gamma)[0]
exponent_capillary = np.log(c_large / c_small) / np.log(4)
assert abs(exponent_capillary - 4) < 5e-3

# A void that keeps its proportions, and bounds for any shape at zero edge pressure
g = nu0 / f0**2
C_prop = g / 6 * (f0**2 / 2 - f0**3 + 3 * f0**4 / 4 - f0**5 / 5)
t_prop = C_prop * L**3 / (K * P)
t_prop_num = quad(lambda f: 2 * g * f * L / ligament(L, (1 - f) * L / 2, P)[0],
                  0, f0)[0]
assert abs(t_prop_num / t_prop - 1) < 1e-3
t_low = (1 - f0)**3 * nu0 / 12 * L**3 / (K * P)
t_high = nu0 / 12 * L**3 / (K * P)
assert t_low < t_prop_num < t_high and t_low < t_sim < t_high


# Square array of square voids: general cube law from two different meshes
def array_shrink_time(spacing, n):
    """Time for the void side to shrink from 1/2 to 1/6 of the spacing."""
    h = spacing / n
    one_d = sp.diags([2.0, -1.0, -1.0, -1.0, -1.0], [0, 1, -1, n - 1, 1 - n],
                     shape=(n, n))
    eye = sp.identity(n)
    lap = ((sp.kron(one_d, eye) + sp.kron(eye, one_d)) / h**2).tocsr()
    index = np.abs(np.arange(n) - n // 2)
    fractions, integrand = [], []
    for m in range(2, 7):
        inside = index <= m * n // 24
        free = np.flatnonzero(~np.outer(inside, inside).ravel())
        p_unit = spsolve(lap[free][:, free].tocsc(), np.full(free.size, 1 / K))
        speed = P * spacing**2 / (p_unit.sum() * h**2)
        side = m / 12
        fractions.append(side)
        integrand.append(3 * 0.1 * side**2 * spacing**3 / (speed * spacing**2))
    return simpson(integrand, x=fractions)


exponent_array = np.log2(array_shrink_time(2 * L, 144) / array_shrink_time(L, 96))
assert abs(exponent_array - 3) < 0.03

# Capillary force balance for a round void against the surface-energy derivative
r, dr = 1e-6, 1e-10
energy_change = gamma * 2 * np.pi * ((r + dr) - (r - dr))
area_change = np.pi * ((r + dr)**2 - (r - dr)**2)
balance = 2 * gamma / L + gamma / r * (1 - 2 * r / L)
assert abs(balance / (energy_change / area_change) - 1) < 1e-6

# Size of the neglected effects for the example
spacings = (L / 2, L, 2 * L)
with_capillarity = [fill_void(s, 1200, P, gamma)[0] for s in spacings]
without = [C * s**3 / (K * P) for s in spacings]
assert all(a < b for a, b in zip(with_capillarity, without))
exponent_mixed = np.log(with_capillarity[2] / with_capillarity[0]) / np.log(4)
assert 3 < exponent_mixed < 4
sintering_end = 2 * gamma / L + 2 * gamma / final_gap
lattice_start = D_lattice * (1 - f0) * L / 2 / delta_Db
lattice_end = D_lattice * L / 2 / delta_Db
v_end = ligament(L, L / 2, P)[0]
half_wall = final_gap / 2
wall_drop = quad(lambda z: v_end * L / 4 * (1 - z / half_wall) / K, 0, half_wall)[0]
wall_ratio = 3 * final_gap / (8 * L / 2)
assert abs(wall_drop / P / wall_ratio - 1) < 1e-3

um, MPa, minute = 1e-6, 1e6, 60.0
print(f"temperature: {celsius:.0f} C = {T:.2f} K")
print(f"applied pressure P: {P/MPa:.0f} MPa")
print(f"void spacing L: {L/um:.0f} um; initial open fraction f0: {f0:.2f}")
print(f"initial peak gap: {eta*L/um:.2f} um; eta: {eta:.2f}")
print(f"atomic volume (rough): {omega:.2e} m^3")
print(f"boundary prefactor (rough): {boundary_D0:.1e} m^3/s")
print(f"boundary activation energy (rough): {boundary_Q/1e3:.0f} kJ/mol")
print(f"lattice prefactor (rough): {lattice_D0:.1e} m^2/s")
print(f"lattice activation energy (rough): {lattice_Q/1e3:.0f} kJ/mol")
print(f"surface energy (rough): {gamma:.1f} J/m^2")
print(f"delta*D_b: {delta_Db:.3e} m^3/s")
print(f"lattice diffusivity: {D_lattice:.3e} m^2/s")
print(f"K: {K:.3e} m^5/(N s)")
print(f"L^3/(K P): {L**3/(K*P):.3e} s")
print(f"scaled void area nu0: {nu0:.5f}")
print(f"C, edge filling: {C:.6f}")
print(f"closure time, formula: {t_close:.1f} s = {t_close/minute:.2f} min")
print(f"closure time, simulation: {t_sim:.1f} s")
print(f"simulation shift, 800 to 1600 columns: {100*(t_sim/t_half_mesh-1):.4f} %")
for s, t0, t1 in zip(spacings, without, with_capillarity):
    print(f"L = {s/um:.0f} um: {t0/minute:.2f} min; with capillarity "
          f"{t1/minute:.2f} min ({100*(t1/t0-1):.1f} %)")
print(f"exponent, pressure alone, strips: {exponent_pressure:.4f}")
print(f"exponent, pressure alone, square array: {exponent_array:.4f}")
print(f"exponent, capillarity alone: {exponent_capillary:.4f}")
print(f"exponent, both, 5 to 20 um: {exponent_mixed:.3f}")
print(f"C, proportions kept: {C_prop:.6f}; time {t_prop/minute:.2f} min")
print(f"bounds for any shape history, zero edge pressure: {t_low/minute:.2f} to {t_high/minute:.2f} min")
print(f"approach speed at start: {strip_speed(L, f0)*1e9:.3f} nm/s")
print(f"approach speed at end: {strip_speed(L, 0)*1e9:.3f} nm/s")
print(f"total approach: {nu0*L/um:.3f} um; gap at last closure: {final_gap/um:.3f} um")
print(f"mean ligament pressure at start: {P/(1-f0)/MPa:.0f} MPa")
print(f"peak ligament pressure at start: {1.5*P/(1-f0)/MPa:.0f} MPa")
print(f"capillary driving pressure near end: {sintering_end/MPa:.2f} MPa")
print(f"lattice/boundary conductance, start: {100*lattice_start:.1f} %")
print(f"lattice/boundary conductance, end: {100*lattice_end:.1f} %")
print(f"creep rate (rough, set high): {creep_rate:.0e} 1/s")
print(f"creep strain during closure: {creep_rate*t_close:.2e}")
print(f"initial peak gap/spacing: {eta:.2f}")
print(f"Young modulus (rough): {young/1e9:.0f} GPa")
print(f"elastic displacement P L/E: {P*L/young*1e9:.2f} nm")
print(f"wall potential drop near end, equal conductances: {100*wall_ratio:.1f} % of P")
print("all tests passed")
```

Running it gives:

```
temperature: 1050 C = 1323.15 K
applied pressure P: 40 MPa
void spacing L: 10 um; initial open fraction f0: 0.50
initial peak gap: 2.50 um; eta: 0.25
atomic volume (rough): 1.09e-29 m^3
boundary prefactor (rough): 3.5e-15 m^3/s
boundary activation energy (rough): 115 kJ/mol
lattice prefactor (rough): 1.9e-04 m^2/s
lattice activation energy (rough): 284 kJ/mol
surface energy (rough): 2.0 J/m^2
delta*D_b: 1.010e-19 m^3/s
lattice diffusivity: 1.168e-15 m^2/s
K: 6.025e-29 m^5/(N s)
L^3/(K P): 4.149e+05 s
scaled void area nu0: 0.08333
C, edge filling: 0.003559
closure time, formula: 1476.7 s = 24.61 min
closure time, simulation: 1476.6 s
simulation shift, 800 to 1600 columns: 0.0000 %
L = 5 um: 3.08 min; with capillarity 2.73 min (-11.4 %)
L = 10 um: 24.61 min; with capillarity 23.12 min (-6.1 %)
L = 20 um: 196.89 min; with capillarity 190.71 min (-3.1 %)
exponent, pressure alone, strips: 3.0000
exponent, pressure alone, square array: 3.0025
exponent, capillarity alone: 4.0000
exponent, both, 5 to 20 um: 3.064
C, proportions kept: 0.002257; time 15.61 min
bounds for any shape history, zero edge pressure: 6.00 to 48.02 min
approach speed at start: 2.314 nm/s
approach speed at end: 0.289 nm/s
total approach: 0.833 um; gap at last closure: 1.667 um
mean ligament pressure at start: 80 MPa
peak ligament pressure at start: 120 MPa
capillary driving pressure near end: 2.80 MPa
lattice/boundary conductance, start: 2.9 %
lattice/boundary conductance, end: 5.8 %
creep rate (rough, set high): 1e-06 1/s
creep strain during closure: 1.48e-03
initial peak gap/spacing: 0.25
Young modulus (rough): 140 GPa
elastic displacement P L/E: 2.86 nm
wall potential drop near end, equal conductances: 12.5 % of P
all tests passed
```
